# An Indirect Band Gap Does Not Make a Poor Transistor Channel: verification in Python

```python
# Result under test: the ballistic intraband current of a 2D n-channel is
#   J = (g_s q/h) * integral (M/W) (f_S - f_D) dE,
# with M the number of forward-moving conduction modes, provided the transmission
# of each mode steps from 0 to 1 at the barrier top. It contains neither the
# wavevector of the valence maximum nor the interband optical matrix element.
# Model: square lattice, one s and one p_x orbital per cell, coupling 2i*lam*sin(kx a).
#   direct     : conduction minimum and valence maximum both at Gamma
#   indirect   : conduction minimum at Gamma, valence maximum at the zone corner
#   two-valley : conduction minima at kx = +-pi/(2a), valence maximum at Gamma
# Energies in eV from the conduction minimum; lattice angles kx, ky mean k times a.
# mu = source Fermi level, V_D = internal drain bias, n = electrons per area.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, h, m0 = sc.e, sc.hbar, sc.h, sc.m_e
a = 0.32e-9
m_bare = 0.5
gap = 1.5
t_v = 0.15
lam = 0.2
V_D = 0.6
T_room = 300.0
n_on = 1e17            # m^-2
length = 15e-9
barrier = 0.4          # off-state barrier, eV
g_s = 2
t_c = hbar**2 / (2 * m_bare * m0 * a**2) / q


def kT(T):
    return sc.k * T / q


def hamiltonian(kx, ky, kind, coupling):
    """Return H and dH/dkx (eV) on arrays of lattice angles."""
    kx, ky = np.broadcast_arrays(kx, ky)
    H = np.zeros(kx.shape + (2, 2), complex)
    D = np.zeros_like(H)
    if kind == "two-valley":
        H[..., 0, 0] = t_c / 2 * (1 + np.cos(2*kx)) + 2*t_c*(1 - np.cos(ky))
        D[..., 0, 0] = -t_c * np.sin(2*kx)
    else:
        H[..., 0, 0] = 2*t_c*(2 - np.cos(kx) - np.cos(ky))
        D[..., 0, 0] = 2*t_c*np.sin(kx)
    s = 1 if kind == "indirect" else -1
    H[..., 1, 1] = -gap - 2*t_v*(2 + s*(np.cos(kx) + np.cos(ky)))
    D[..., 1, 1] = 2*t_v*s*np.sin(kx)
    H[..., 0, 1] = 2j*coupling*np.sin(kx)
    H[..., 1, 0] = -2j*coupling*np.sin(kx)
    D[..., 0, 1] = 2j*coupling*np.cos(kx)
    D[..., 1, 0] = -2j*coupling*np.cos(kx)
    return H, D


nk = 480
angles = 2*np.pi*(np.arange(nk) - nk//2)/nk
KX, KY = np.meshgrid(angles, angles, indexing="ij")


class Channel:
    def __init__(self, kind, coupling):
        self.kind, self.coupling = kind, coupling
        H, D = hamiltonian(KX, KY, kind, coupling)
        self.E, U = np.linalg.eigh(H)
        DU = D @ U
        self.slope = np.sum(U.conj()*DU, axis=-2).real   # eV per radian

    def occupation(self, mu, T, band):
        E, s = self.E[..., band], self.slope[..., band]
        fS = expit((mu - E)/kT(T))
        fD = expit((mu - V_D - E)/kT(T))
        return np.where(s > 1e-9, fS, np.where(s < -1e-9, fD, (fS + fD)/2))

    def density(self, mu, T):
        return g_s/a**2*np.mean(self.occupation(mu, T, 1))

    def fill(self, n, T):
        return brentq(lambda mu: self.density(mu, T)/n - 1, -0.5, 0.6, xtol=1e-10)

    def band_current(self, mu, T, band):                 # A/m
        f = self.occupation(mu, T, band)
        return g_s*q/a**2*np.mean(self.slope[..., band]*f)*q*a/hbar

    def current(self, mu, T):
        return self.band_current(mu, T, 0) + self.band_current(mu, T, 1)


def parabolic_density(mu, T, mx, my, gv):
    e = kT(T)
    logs = np.logaddexp(0, mu/e) + np.logaddexp(0, (mu - V_D)/e)
    return g_s*gv*np.sqrt(mx*my)*m0*e*q/(4*np.pi*hbar**2)*logs


def parabolic_current(mu, T, my, gv):
    e = kT(T)
    top = max(mu/e, 0) + 40
    F = quad(lambda x: np.sqrt(x)*(expit(mu/e - x) - expit((mu - V_D)/e - x)),
             0, top, limit=200)[0]
    return g_s*gv*q/h*np.sqrt(2*my*m0*e*q)/(np.pi*hbar)*e*q*F


def parabolic_at_density(n, T, mx, my, gv):
    mu = brentq(lambda u: parabolic_density(u, T, mx, my, gv)/n - 1, -0.5, 0.6,
                xtol=1e-12)
    return parabolic_current(mu, T, my, gv)


direct = Channel("direct", lam)
indirect = Channel("indirect", lam)
single = Channel("direct", 0.0)       # one-valley reference without coupling
double = Channel("two-valley", 0.0)
pair = (direct, indirect)

# Gaps: same fundamental gap, different vertical onset (single-particle, no excitons)
fundamental = [c.E[..., 1].min() - c.E[..., 0].max() for c in pair]
vertical = [(c.E[..., 1] - c.E[..., 0]).min() for c in pair]
assert np.allclose(fundamental, gap, atol=1e-9)
assert abs(vertical[0] - gap) < 1e-9
assert abs(vertical[1] - (gap + 8*t_v)) < 1e-9

# Diagonal velocity element against energy differences, away from grid points
step = 1e-4
rng = np.random.default_rng(3)
px, py = rng.uniform(-3, 3, (2, 200))
for c in pair:
    H, D = hamiltonian(px, py, c.kind, lam)
    U = np.linalg.eigh(H)[1]
    diagonal = np.sum(U.conj()*(D @ U), axis=-2).real
    up = np.linalg.eigvalsh(hamiltonian(px + step, py, c.kind, lam)[0])
    down = np.linalg.eigvalsh(hamiltonian(px - step, py, c.kind, lam)[0])
    assert np.max(abs(diagonal - (up - down)/(2*step))) < 1e-6

# At the conduction minimum: zero band velocity, finite interband element
interband = []
for c in pair:
    H, D = hamiltonian(np.array(0.0), np.array(0.0), c.kind, lam)
    U = np.linalg.eigh(H)[1]
    element = U.conj().T @ D @ U
    assert abs(element[1, 1]) < 1e-12
    interband.append(abs(element[0, 1])*q*a/hbar)
assert min(interband) > 1e5

# Effective mass along x: numerical curvature against second-order formula
mass_x = []
for c, delta in zip(pair, vertical):
    d = 1e-3
    E3 = np.linalg.eigvalsh(hamiltonian(np.array([-d, 0, d]), 0.0, c.kind, lam)[0])[:, 1]
    curvature = (E3[0] - 2*E3[1] + E3[2])/d**2*q*a**2
    mass_x.append(hbar**2/curvature/m0)
    inverse = 1/(m_bare*m0) + 8*(lam*q)**2*a**2/(hbar**2*delta*q)
    assert abs(mass_x[-1]*m0*inverse - 1) < 1e-4

# Room-temperature example at fixed charge
mu_on = [c.fill(n_on, T_room) for c in pair]
J_on = [c.current(mu, T_room) for c, mu in zip(pair, mu_on)]
for c, mu, J in zip(pair, mu_on, J_on):
    assert abs(c.band_current(mu, T_room, 0)/J) < 1e-8      # full band is silent
assert abs(J_on[1]/J_on[0] - 1) < 0.05

# Same current from counted upward crossings of the bands
energies = np.linspace(-0.8, 0.8, 401)
J_modes = []
for c, mu, J in zip(pair, mu_on, J_on):
    following = np.roll(c.E, -1, axis=0)
    crossings = np.array([np.count_nonzero((c.E <= e) & (following > e))
                          for e in energies])
    modes_per_width = crossings/(nk*a)
    window = expit((mu - energies)/kT(T_room)) - expit((mu - V_D - energies)/kT(T_room))
    J_modes.append(g_s*q/h*trapezoid(modes_per_width*window, energies)*q)
    assert abs(J_modes[-1]/J - 1) < 0.01     # finite energy and k grids

# Equal Fermi level: equal current along x although the x masses differ
J_same_mu = [c.current(mu_on[0], T_room) for c in pair]
assert abs(J_same_mu[1]/J_same_mu[0] - 1) < 2e-3

# Parabolic formulas at low filling, where nonparabolicity is small
T_cold, n_low = 77.0, 1e16
cold, cold_formula = [], []
for c, mx, gv in ((direct, mass_x[0], 1), (indirect, mass_x[1], 1),
                  (double, m_bare, 2)):
    cold.append(c.current(c.fill(n_low, T_cold), T_cold))
    cold_formula.append(parabolic_at_density(n_low, T_cold, mx, m_bare, gv))
    assert abs(cold[-1]/cold_formula[-1] - 1) < 0.015   # k grid and nonparabolicity
assert abs(cold[1]/cold[0] - cold_formula[1]/cold_formula[0]) < 0.005

# Two valleys: twice the current at equal Fermi level, less at equal charge
mu_single = single.fill(n_on, T_room)
mu_double = double.fill(n_on, T_room)
J_single = single.current(mu_single, T_room)
J_double = double.current(mu_double, T_room)
valley_ratio = double.current(mu_single, T_room)/J_single
assert abs(valley_ratio - 2) < 0.02
assert J_double < J_single

# Quantum transmission through a smooth barrier, ky = 0 slice
cells = 47
site = (np.arange(cells) - (cells - 1)/2)*a
potential = barrier*(1 - (2*site/length)**2)


def transmission(E, kind):
    s = 1 if kind == "indirect" else -1
    onsite = np.diag([2*t_c, -gap - 2*t_v*(2 + s if s == 1 else 1)]).astype(complex)
    hop = np.array([[-t_c, lam], [-lam, -s*t_v]], complex)
    z = (E + 1e-7j)*np.eye(2)

    def surface(alpha, beta):
        es, e = onsite.copy(), onsite.copy()
        for _ in range(60):
            g = np.linalg.inv(z - e)
            es = es + alpha @ g @ beta
            e = e + alpha @ g @ beta + beta @ g @ alpha
            alpha, beta = alpha @ g @ alpha, beta @ g @ beta
            if np.max(abs(alpha)) + np.max(abs(beta)) < 1e-13:
                break
        return np.linalg.inv(z - es)

    back = hop.conj().T
    left = back @ surface(back, hop) @ hop
    right = hop @ surface(hop, back) @ back
    A = E*np.eye(2*cells, dtype=complex)
    A -= np.kron(np.eye(cells), onsite) + np.kron(np.diag(potential), np.eye(2))
    A -= np.kron(np.eye(cells, k=1), hop) + np.kron(np.eye(cells, k=-1), back)
    A[:2, :2] -= left
    A[-2:, -2:] -= right
    G = np.linalg.inv(A)[:2, -2:]
    gL, gR = 1j*(left - left.conj().T), 1j*(right - right.conj().T)
    return np.trace(gL @ G @ gR @ G.conj().T).real


offset = np.linspace(-0.15, 0.30, 151)
tunnel_factor, trans_below, trans_above = [], [], []
for c, mx in zip(pair, mass_x):
    numeric = np.array([transmission(barrier + x, c.kind) for x in offset])
    quantum = hbar*2/length*np.sqrt(2*barrier*q/(mx*m0))/q
    assert np.max(abs(numeric - expit(2*np.pi*offset/quantum))) < 0.05
    factor = trapezoid(numeric*np.exp(-offset/kT(T_room)), offset)/kT(T_room)
    x = quantum/(2*kT(T_room))
    assert abs(factor/(x/np.sin(x)) - 1) < 0.04
    tunnel_factor.append(factor)
    trans_below.append(np.interp(-0.05, offset, numeric))
    trans_above.append(np.interp(0.05, offset, numeric))

# Size of neglected effects for the indirect channel
mobility = 100e-4      # m^2/Vs, rough
contact = 200e-6       # ohm m per contact, rough
oxide = 1e-9           # equivalent oxide thickness
e_th = kT(T_room)
states = g_s*np.sqrt(mass_x[1]*m_bare)*m0*e_th*q/(2*np.pi*hbar**2)
eta = np.log(np.expm1(n_on/states))
thermal = quad(lambda x: np.sqrt(x)*expit(eta - x)*expit(x - eta), 0, eta + 40)[0]
mean_modes = np.sqrt(2*m_bare*m0*e_th*q)/(np.pi*hbar)*thermal
free_path = n_on*q*mobility/(2*q**2/h*mean_modes)
layer = length*e_th/V_D
ratio_best = free_path/(free_path + 2*layer)
ratio_worst = free_path/(free_path + 2*length)
J_parabolic = parabolic_at_density(n_on, T_room, mass_x[1], m_bare, 1)
J_hot = indirect.current(indirect.fill(n_on, 400.0), 400.0)
margin = gap - barrier - V_D
assert margin > 0
overdrive = q*n_on*oxide/(3.9*sc.epsilon_0)
k_gap = np.sqrt(2)*np.pi/a
k_photon = gap*q/(hbar*sc.c)

print(f"lattice constant {a*1e9:.2f} nm; uncoupled conduction mass {m_bare:.2f} m0")
print(f"hopping: conduction {t_c:.3f} eV, valence {t_v:.2f} eV; coupling {lam:.2f} eV")
print(f"temperature {T_room:.0f} K, kT {e_th*1e3:.2f} meV; internal drain bias {V_D:.2f} V")
print(f"electron density {n_on*1e-4:.1e} cm^-2; channel length {length*1e9:.0f} nm")
for i, c in enumerate(pair):
    print(f"--- {c.kind} channel")
    print(f"fundamental gap {fundamental[i]:.3f} eV; vertical onset {vertical[i]:.3f} eV")
    print(f"mass along x {mass_x[i]:.4f} m0; mass along y {m_bare:.2f} m0")
    print(f"interband velocity element at minimum {interband[i]*100:.3e} cm/s")
    print(f"source Fermi level above minimum {mu_on[i]*1e3:.2f} meV")
    print(f"injection velocity {J_on[i]/(q*n_on)*100:.3e} cm/s")
    print(f"current, k-space sum {J_on[i]*1e-3:.4f} mA/um")
    print(f"current, counted modes {J_modes[i]*1e-3:.4f} mA/um")
    print(f"current at the direct channel's Fermi level {J_same_mu[i]*1e-3:.4f} mA/um")
    print(f"transmission 50 meV below / above barrier top "
          f"{trans_below[i]:.4f} / {trans_above[i]:.4f}")
    print(f"current factor from quantum transmission, symmetric barrier without drain bias {tunnel_factor[i]:.3f}")
print("--- comparisons")
print(f"indirect/direct current at equal density {J_on[1]/J_on[0]:.4f}")
print(f"indirect/direct current at equal Fermi level {J_same_mu[1]/J_same_mu[0]:.5f}")
print(f"wavevector between band edges, indirect {k_gap*1e-9:.2f} nm^-1")
print(f"photon wavevector at the gap energy {k_photon*1e-9:.5f} nm^-1")
print(f"one valley, no coupling: Fermi level {mu_single*1e3:.2f} meV, "
      f"current {J_single*1e-3:.4f} mA/um")
print(f"two valleys, no coupling: Fermi level {mu_double*1e3:.2f} meV, "
      f"current {J_double*1e-3:.4f} mA/um")
print(f"two/one valley current at equal density {J_double/J_single:.4f}")
print(f"two/one valley current at equal Fermi level {valley_ratio:.4f}")
print(f"--- parabolic check at {T_cold:.0f} K and {n_low*1e-4:.0e} cm^-2")
for name, x, y in zip(("direct", "indirect", "two-valley"), cold, cold_formula):
    print(f"{name}: lattice {x*1e-3:.5f}, formula {y*1e-3:.5f} mA/um")
print("--- neglected effects, indirect channel")
print(f"parabolic formula at the example density {J_parabolic*1e-3:.4f} mA/um")
print(f"current at 400 K and equal density {J_hot*1e-3:.4f} mA/um")
print(f"mean free path for {mobility*1e4:.0f} cm2/Vs: {free_path*1e9:.2f} nm")
print(f"kT layer for a linear potential drop {layer*1e9:.2f} nm")
print(f"ballistic ratio, kT layer / whole length {ratio_best:.2f} / {ratio_worst:.2f}")
print(f"drop per contact at {contact*1e6:.0f} ohm um: {J_on[1]*contact:.3f} V")
print(f"off-state barrier {barrier:.2f} eV; interband window closed by {margin:.2f} eV")
print(f"average drain field {V_D/length*1e-8:.2f} MV/cm")
print(f"oxide voltage for the charge at {oxide*1e9:.0f} nm EOT: {overdrive:.3f} V")
print("all assertions hold")
```

Running it gives:

```
lattice constant 0.32 nm; uncoupled conduction mass 0.50 m0
hopping: conduction 0.744 eV, valence 0.15 eV; coupling 0.20 eV
temperature 300 K, kT 25.85 meV; internal drain bias 0.60 V
electron density 1.0e+13 cm^-2; channel length 15 nm
--- direct channel
fundamental gap 1.500 eV; vertical onset 1.500 eV
mass along x 0.4373 m0; mass along y 0.50 m0
interband velocity element at minimum 1.945e+07 cm/s
source Fermi level above minimum 100.15 meV
injection velocity 1.287e+07 cm/s
current, k-space sum 2.0617 mA/um
current, counted modes 2.0538 mA/um
current at the direct channel's Fermi level 2.0617 mA/um
transmission 50 meV below / above barrier top 0.0020 / 0.9970
current factor from quantum transmission, symmetric barrier without drain bias 1.168
--- indirect channel
fundamental gap 1.500 eV; vertical onset 2.700 eV
mass along x 0.4631 m0; mass along y 0.50 m0
interband velocity element at minimum 1.945e+07 cm/s
source Fermi level above minimum 97.72 meV
injection velocity 1.245e+07 cm/s
current, k-space sum 1.9952 mA/um
current, counted modes 1.9873 mA/um
current at the direct channel's Fermi level 2.0618 mA/um
transmission 50 meV below / above barrier top 0.0017 / 0.9967
current factor from quantum transmission, symmetric barrier without drain bias 1.157
--- comparisons
indirect/direct current at equal density 0.9677
indirect/direct current at equal Fermi level 1.00002
wavevector between band edges, indirect 13.88 nm^-1
photon wavevector at the gap energy 0.00760 nm^-1
one valley, no coupling: Fermi level 94.14 meV, current 1.8993 mA/um
two valleys, no coupling: Fermi level 42.48 meV, current 1.5365 mA/um
two/one valley current at equal density 0.8090
two/one valley current at equal Fermi level 2.0000
--- parabolic check at 77 K and 1e+12 cm^-2
direct: lattice 0.08122, formula 0.08161 mA/um
indirect: lattice 0.07857, formula 0.07886 mA/um
two-valley: lattice 0.06806, formula 0.06844 mA/um
--- neglected effects, indirect channel
parabolic formula at the example density 2.0202 mA/um
current at 400 K and equal density 2.0889 mA/um
mean free path for 100 cm2/Vs: 9.22 nm
kT layer for a linear potential drop 0.65 nm
ballistic ratio, kT layer / whole length 0.88 / 0.24
drop per contact at 200 ohm um: 0.399 V
off-state barrier 0.40 eV; interband window closed by 0.50 eV
average drain field 0.40 MV/cm
oxide voltage for the charge at 1 nm EOT: 0.464 V
all assertions hold
```
